# Zone-centre valence levels of wurtzite: one uncoupled doublet, two mixed

## What goes wrong without the mixing

Take a GaN film with a crystal-field energy of 10 meV and spin-orbit energies of 6 meV, both rough typical sizes. If each valence state is given a fixed orbital character and the energies are simply added, the three levels lie at 16, 4 and 0 meV, and the lowest is a pure $Z$ orbital. With the coupling that spin-orbit interaction also brings, they lie at 16.0, 10.7 and $-6.7$ meV. The upper gap falls from 12 to 5.3 meV, and both lower levels respond to light polarized along the $c$ axis. Crystal-field energies read from spectra, and predictions of how strain turns the polarization, go wrong accordingly.

Conventions: $z$ lies along $c$. Energies are electron energies, so the highest level is the valence-band top. Formulas are in Gaussian units. $\sigma_k$ are Pauli matrices. $X,Y,Z$ are real zone-centre orbitals that transform like $x,y,z$; since the crystal is polar, $Z$ may contain some $s$ character. On these orbitals

$$(L_k)_{ij}=-i\varepsilon_{kij},\qquad |{\pm1}\rangle=\mp\frac{X\pm iY}{\sqrt2},\qquad |0\rangle=Z .$$

## Stage 1: a spherical p shell

With no crystal field, let $H=\Delta\,\mathbf L\cdot\boldsymbol\sigma$. Put $\mathbf J=\mathbf L+\boldsymbol\sigma/2$. Then $\mathbf J^2=\mathbf L^2+\tfrac34+\mathbf L\cdot\boldsymbol\sigma$, so

$$\mathbf L\cdot\boldsymbol\sigma=J(J+1)-2-\tfrac34 .$$

This is $1$ for $J=\tfrac32$ and $-2$ for $J=\tfrac12$. Four states lie at $\Delta$ and two at $-2\Delta$. The splitting is $\Delta_{so}=3\Delta$, and the wurtzite result must return to it.

## Stage 2: the crystal field without spin

At $k=0$ the sixfold screw axis acts as a rotation, and the point group is $C_{6v}$. Let $K$ be the real symmetric $3\times3$ matrix of the spin-free Hamiltonian.

- Three sixfold steps take $x,y\to-x,-y$, hence $K_{xz}=K_{yz}=0$.
- The mirror $x\to-x$ gives $K_{xy}=0$.
- One step by $\varphi=60^\circ$ requires $K_{xx}=K_{xx}\cos^2\varphi+K_{yy}\sin^2\varphi$, hence $K_{xx}=K_{yy}$.

With the energy of $Z$ as zero, $K=\mathrm{diag}(\Delta_1,\Delta_1,0)=\Delta_1L_z^2$. For $\Delta_1>0$ the pair $X,Y$ is above $Z$.

## Stage 3: spin-orbit coupling in the hexagonal crystal

The operator is

$$H_{so}=\sum_k h_k\sigma_k,\qquad h_k=\frac{\hbar}{4m^2c^2}(\nabla V\times\mathbf p)_k ,$$

where $V$ is the potential energy. Since $\mathbf p=-i\hbar\nabla$, the matrix of $h_k$ between real orbitals is imaginary. It is Hermitian because $\nabla\times\nabla V=0$, so it is antisymmetric. The matrices $L_x,L_y,L_z$ span all such $3\times3$ matrices:

$$h_k=\sum_l M_{kl}L_l,\qquad M_{kl}\ \text{real}.$$

Both $\mathbf h$ and $\mathbf L$ are axial vectors. The twofold rotation contained in the sixfold axis reverses their $x$ and $y$ components and removes $M_{xz},M_{yz},M_{zx},M_{zy}$. The mirror $x\to-x$ keeps the $x$ component of an axial vector and reverses the other two, which removes $M_{xy}$ and $M_{yx}$. The sixfold step then gives $M_{xx}=M_{yy}$, as for $K$. Naming the two survivors $M_{zz}=\Delta_2$ and $M_{xx}=\Delta_3$,

$$H=\Delta_1L_z^2+\Delta_2L_z\sigma_z+\Delta_3(L_x\sigma_x+L_y\sigma_y).$$

I tested the two-constant form by integrating $\nabla V\times\mathbf p$ over a polar model, with $\hbar^2/4m^2c^2$ and the model's length and energy units set to one:

$$V=-e^{-\rho^2/2-0.8z^2}\left[1+0.3z+0.02\,\mathrm{Re}(x+iy)^6\right],$$

with $\rho^2=x^2+y^2$. The orbitals, before normalization, were $x,y$ times $(1+0.2z)e^{-0.6\rho^2-0.4z^2}$, and $(z+0.3)e^{-0.4\rho^2-0.7z^2}$. No matrix element departed from the form by more than $6\times10^{-17}$, while $\Delta_2$ and $\Delta_3$ differed by more than $10^{-3}$ in the same unit. Their ratio was $\Delta_3/\Delta_2=0.92$. These orbitals carry too little angular momentum about $c$ for the sixfold term of $V$ to contribute, so the integration tests a polar axial field; the hexagonal case rests on the symmetry argument above. The unequal $\Delta_2$ and $\Delta_3$ of the model show that setting them equal is an approximation, not a consequence of symmetry.

**Does the form survive remote bands?** Removing other bands by a transformation that respects the symmetry leaves some effective $6\times6$ Hamiltonian, so it is enough to find the most general one.

A sixfold step multiplies a state by $e^{-i\pi J_z/3}$. The four values $J_z=\pm\tfrac32,\pm\tfrac12$ give four different phases, so they cannot mix. A vertical mirror makes the blocks of $J_z$ and $-J_z$ equivalent. What remains is one real number for $|J_z|=\tfrac32$ and a Hermitian $2\times2$ matrix, with four real numbers, for $|J_z|=\tfrac12$: five in all.

Now combine time reversal, $i\sigma_y$ times complex conjugation, with the mirror $y\to-y$, whose spin part is $-i\sigma_y$. The spin factors multiply to one. Conjugation turns $X+iY$ into $X-iY$, and the mirror turns it back. Thus $|1\downarrow\rangle$ and $|0\uparrow\rangle$ are both unchanged by an antiunitary symmetry, and their coupling must be real. Four numbers are left: an energy origin, $\Delta_1$, $\Delta_2$ and $\Delta_3$. A numerical count of the matrices invariant under these operations also gives five without time reversal and four with it. Remote bands alter the constants, not the form.

## Stage 4: the two-by-two matrix

Define $L_\pm=L_x\pm iL_y$ and $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$. Then

$$L_+\sigma_-+L_-\sigma_+=\tfrac12\left[(L_x+iL_y)(\sigma_x-i\sigma_y)+(L_x-iL_y)(\sigma_x+i\sigma_y)\right].$$

The products $L_x\sigma_y$ and $L_y\sigma_x$ cancel, leaving $L_x\sigma_x+L_y\sigma_y$. This term raises one angular momentum while lowering the other, so it conserves $J_z$.

In $|1\uparrow\rangle$ neither factor can be raised, so both products vanish. The same holds for lowering in $|{-1}\downarrow\rangle$. This doublet, called $\Gamma_9$, is uncoupled:

$$E_9=\Delta_1+\Delta_2 .$$

For $J_z=\tfrac12$ the states are $|1\downarrow\rangle$, with diagonal energy $\Delta_1-\Delta_2$, and $|0\uparrow\rangle$, with energy zero. From the matrices, $L_xZ=-iY$ and $L_yZ=iX$, so $L_+Z=-(X+iY)=\sqrt2\,|1\rangle$. The block is

$$\begin{pmatrix}a&\sqrt2\,\Delta_3\\ \sqrt2\,\Delta_3&0\end{pmatrix},\qquad a=\Delta_1-\Delta_2 .$$

The block of $|{-1}\uparrow\rangle,|0\downarrow\rangle$ has the same eigenvalues. They solve $E^2-aE-2\Delta_3^2=0$:

$$E_{7\pm}=\frac{a\pm r}{2},\qquad r=\sqrt{a^2+8\Delta_3^2}.$$

**Spherical limit.** For $\Delta_1=0$, $\Delta_2=\Delta_3=\Delta>0$ we have $a=-\Delta$ and $r=3\Delta$. The levels are $E_9=E_{7+}=\Delta$ and $E_{7-}=-2\Delta$, as in stage 1.

**Strong crystal field.** For $\Delta_1\gg\Delta_2,\Delta_3>0$, expansion of the root gives $E_{7+}\approx a+2\Delta_3^2/a$, hence

$$E_9-E_{7+}\approx2\Delta_2-\frac{2\Delta_3^2}{\Delta_1-\Delta_2}.$$

The upper gap tends to $2\Delta_2$, which contains no crystal field.

As a test away from these limits, the full $6\times6$ matrix was diagonalized for 200 random sets with $|\Delta_1|<40$ meV and $\Delta_2,\Delta_3$ between 1 and 15 meV. The largest absolute difference from the formulas was $6\times10^{-14}$ meV.

## Stage 5: polarization

Write a mixed state as $u|1\downarrow\rangle+v|0\uparrow\rangle$. The second row of the block gives $\sqrt2\Delta_3u=Ev$. With $u^2+v^2=1$, the $Z$ weight is

$$w=v^2=\frac{2\Delta_3^2}{2\Delta_3^2+E^2}.$$

The product of the roots is $E_{7+}E_{7-}=-2\Delta_3^2$. Substituting it and cancelling a common factor,

$$w_+=\frac{-E_{7-}}{E_{7+}-E_{7-}}=\frac12\left(1-\frac ar\right),\qquad w_-=\frac12\left(1+\frac ar\right).$$

For an $s$-like conduction band, light polarized along $c$ reaches only the $Z$ part, with relative strength $w$. The $\pm1$ part is half $X$ and half $Y$, so each polarization normal to $c$ has strength $(1-w)/2$. These numbers share one scale if the momentum matrix elements along and across $c$ are equal, which symmetry does not require. For $\Gamma_9$, $w=0$.

The weights also give the response to the crystal field. At fixed $\Delta_2,\Delta_3$,

$$\frac{\partial E_{7\pm}}{\partial\Delta_1}=\frac12\left(1\pm\frac ar\right)=1-w_\pm .$$

## Stage 6: which level is on top?

Insert $E_9$ into the quadratic whose roots are $E_{7\pm}$:

$$(E_9-E_{7+})(E_9-E_{7-})=E_9(E_9-a)-2\Delta_3^2=2\left[\Delta_2(\Delta_1+\Delta_2)-\Delta_3^2\right].$$

Let $\Delta_2>0$. If the bracket is positive, $E_9>0$ while $E_{7-}\le0$. The second factor is then positive, so the first is too, and $\Gamma_9$ is on top. Conversely, $\Gamma_9$ on top makes both factors positive. The crossing is at

$$\Delta_1=\frac{\Delta_3^2-\Delta_2^2}{\Delta_2}.$$

For $\Delta_2=5$ and $\Delta_3=7$ meV this is $24/5=4.8$ meV, and a root search on the numerical levels finds 4.8000 meV. The top thus changes character at $\Delta_1=0$ if $\Delta_2=\Delta_3$, but not in general.

## Stage 7: reading the constants from two gaps

Two gaps cannot fix three constants. The quasi-cubic approximation sets $\Delta_2=\Delta_3=\Delta_{so}/3$ and $\Delta_1=\Delta_{cr}$. The gaps measured from $\Gamma_9$ then have sum $S$ and product $P$:

$$S=2E_9-a=\Delta_{cr}+\Delta_{so},\qquad P=2\Delta_1\Delta_2=\tfrac23\Delta_{cr}\Delta_{so}.$$

Both constants are therefore roots of $t^2-St+\tfrac32P=0$. Real roots need $S^2\ge6P$; gaps that violate this rule out the approximation. With $\Delta_2>0$, a negative root can only be $\Delta_{cr}$. If both roots are positive, the equation does not say which is which, but polarization can decide.

## The relaxed GaN film

Take $\Delta_1=10$ meV and $\Delta_2=\Delta_3=6$ meV. Then $a=4$ meV and $r=\sqrt{16+288}=17.44$ meV, so

$$E_9=16.00,\qquad E_{7+}=10.72,\qquad E_{7-}=-6.72\ \text{meV}.$$

The $Z$ weights are 0, 0.385 and 0.615. For a rough gap of 3.4 eV to $\Gamma_9$, the band-to-band wavelengths are near 360 nm; those of $\Gamma_{7+}$ and $\Gamma_{7-}$ are shorter than that of $\Gamma_9$ by 0.6 and 2.4 nm.

The gaps from $\Gamma_9$ are 5.28 and 22.72 meV, so $S=28$ meV, $P=120$ meV², and

$$t=\frac{28\pm\sqrt{784-720}}2=18\ \text{or}\ 10\ \text{meV}.$$

Exchanging the roots, with $\Delta_{cr}=18$ and $\Delta_{so}=10$ meV, leaves both gaps unchanged. But $w_+$ falls from 0.385 to 0.079. For light polarized along $c$, the strength of the middle transition divided by that of the lowest level's transition is $w_+/w_-$. It is 0.63 in the first case and 0.09 in the second, which tells them apart without an absolute scale.

## Strain as a control of the crystal field

Equal biaxial strain $\varepsilon$ in the basal plane preserves $C_{6v}$. A free surface carries no normal stress, so $2C_{13}\varepsilon+C_{33}\varepsilon_{zz}=0$. With $C_{13}/C_{33}=1/4$, $\varepsilon_{zz}=-0.5\varepsilon$. By stage 2, strain can only shift all levels together, which is left out here, or change $\Delta_1$. To first order, with $\Delta_2,\Delta_3$ held fixed,

$$\delta\Delta_1=\mathcal D_3\varepsilon_{zz}+2\mathcal D_4\varepsilon .$$

For the rough deformation potentials $\mathcal D_3=6$ eV and $\mathcal D_4=-3$ eV this is $(-3-6)\varepsilon=-9\varepsilon$ eV.

- At $\varepsilon=-0.2\,\%$ (compression), $\Delta_1=28$ meV. $\Gamma_9$ is on top at 34.0 meV, followed by 24.9 and $-2.9$ meV.
- At $\varepsilon=+0.2\,\%$ (tension), $\Delta_1=-8$ meV. $\Gamma_{7+}$ is on top at 4.0 meV, followed by $\Gamma_9$ at $-2.0$ and $\Gamma_{7-}$ at $-18.0$ meV. The top has $w=0.82$.

The change occurs at $\varepsilon=10/9000=0.11\,\%$. In the tensile film the top level has strength 0.09 for each polarization normal to $c$, against 0.5 for $\Gamma_9$, so it emits weakly along the surface normal. At 300 K, however, $k_BT=25.9$ meV exceeds its 6 meV lead, and $\Gamma_9$ also holds holes. With Boltzmann weights on the three zone-centre levels at 300 K, the strength polarized along $c$ divided by that of one polarization normal to $c$ is 0.35, 0.69 and 1.35 at $\varepsilon=-0.2$, $0$ and $+0.2\,\%$, against 9 for the top level alone at $+0.2\,\%$. It passes smoothly through the crossing. Under tension it keeps rising as $\Gamma_9$ empties. Under compression the upper gap stays below $2\Delta_2=12$ meV, less than $k_BT$, and the ratio falls because $w_+$ shrinks and the $Z$-rich $\Gamma_{7-}$ empties.

## Where the result fails, and by how much

**Uneven basal strain.** Let it raise $X$ and lower $Y$ by $\eta$. This couples $|1\uparrow\rangle$ to $|{-1}\uparrow\rangle$ with magnitude $\eta$, so $\Gamma_9$ is no longer uncoupled. In the relaxed film the $|{-1}\uparrow\rangle$ weights of the lower levels are 0.615 and 0.385. To first order the admixed amplitude has size

$$\delta=\eta\left(\frac{0.615}{5.28}+\frac{0.385}{22.72}\right)=0.093\quad\text{for }\eta=0.7\ \text{meV}.$$

This $\eta$ belongs to a strain difference of 0.02 % and a rough potential of 3.5 eV. The $X$ and $Y$ weights should differ by about $2\delta=0.19$. Full diagonalization gives 0.590 and 0.408, a difference of 0.18, while the level moves by only 0.06 meV. In zone-centre light from the top level alone, polarization reveals the broken symmetry long before the energy does. At 300 K the zone-centre states of the middle level, which favour $Y$, are nearly as likely to hold a hole as those of the top level (Boltzmann factor 0.81), and their light cancels most of this polarization.

**A narrow polar well.** Confinement uses states away from $k_z=0$. Take a 3 nm well with infinite barriers, no in-plane wavevector, and rough hole masses along $c$ of $2.0m$ for $X,Y$ and $0.15m$ for $Z$. Without a field, both orbital types have the same sine envelopes, so each subband keeps its own two-by-two matrix. The confinement energies, 20.9 and 278.5 meV, push the levels down and change $a$ from 4 to $4+278.5-20.9=261.6$ meV. The limit of a strong crystal field in stage 4 then gives an upper gap of $12-72/261.6=11.7$ meV, as does the numerical envelope solution. In a field of 1 MV/cm the solution gives 11.8 meV. The film value was 5.3 meV.

**Beside real GaN structures.** The chosen constants are of the usual rough size for GaN, and fields near 1 MV/cm are typical of its polar wells. Among the departures from the model estimated here, confinement changes the upper gap most: it more than doubles it in this example with infinite barriers. Finite valence-band offsets of 100 to 400 meV, with the same masses in the barriers, give 10.9 to 11.4 meV at zero field. In a thick layer at 1 MV/cm, the electro-optic energy $(\hbar^2e^2F^2/2\mu)^{1/3}$, with reduced mass $\mu=0.18m$ from an electron mass of $0.2m$ and the $X,Y$ hole mass along $c$, is 128 meV (164 meV with the $Z$ hole mass), so the three band edges would not appear as separate steps. In a thick layer at low field, exciton binding lowers the transition energies by more than the upper gap. For a permittivity of 9.5 a hydrogenic estimate gives 27 meV if the same $\mu$ is used in every direction, and about 20 meV if the inverse hole mass is averaged over directions with a rough in-plane $\Gamma_9$ mass of $0.26m$; its differences among the three levels are not treated here. If $\Delta_3$ is 10 % larger than $\Delta_2$, the upper gap falls from 5.3 to 4.5 meV, while the sum $S$ stays at 28 meV and $P$ becomes 104.9 meV². The quadratic of stage 7 then returns 7.8 and 20.2 meV in place of $\Delta_1=10$ and $3\Delta_2=18$ meV, so the inferred crystal-field energy is wrong by 22 % of its true value. By comparison, an assumed 6 meV spin-orbit coupling to the conduction band moves the levels by about 0.01 meV, and at 1 MV/cm field-induced mixing with that band moves a pure $Z$ level by an estimated 0.13 meV and the mixed levels by less.

In the numerical output, D1, D2, D3 stand for $\Delta_1,\Delta_2,\Delta_3$; D3def and D4def are the deformation potentials.

## Computed results

```
Invariants: C6v only 5, with time reversal 4
Model orbitals: D3/D2 = 0.9204 (no unit)
  largest departure from the two-constant form 5.6e-17
Largest energy error, 200 random cases: 5.7e-14 meV
Crossing for D2=5, D3=7 meV: D1 = 4.8000 meV
Film input: D1=10.0, D2=6.0, D3=6.0 meV
  a = 4.000 meV, sqrt(2)*D3 = 8.485 meV
  A gap 3.430 eV
  G9  E=16.000 meV, Z weight=0.0000, x strength=0.5000, 361.47 nm
  G7+ E=10.718 meV, Z weight=0.3853, x strength=0.3074, 360.91 nm
  G7- E=-6.718 meV, Z weight=0.6147, x strength=0.1926, 359.09 nm
  G9-G7+ = 5.282 meV, G9-G7- = 22.718 meV
  sum 28.000 meV, product 120.000 meV^2
  roots from the gaps: 10.000, 18.000 meV
Exchanged pair (cr=18, so=10 meV): Z weights G7+ 0.0794, G7- 0.9206
Strain input: D3def=6.0 eV, D4def=-3.0 eV, C13/C33=0.25
  ezz/exx = -0.5000, dD1/dstrain = -9.00 eV
  strain -0.20 %: D1=28.00, E9=34.000, E7+=24.892, E7-=-2.892 meV
    Z weights G7+ 0.1041, G7- 0.8959
  strain +0.00 %: D1=10.00, E9=16.000, E7+=10.718, E7-=-6.718 meV
    Z weights G7+ 0.3853, G7- 0.6147
  strain +0.20 %: D1=-8.00, E9=-2.000, E7+=4.000, E7-=-18.000 meV
    Z weights G7+ 0.8182, G7- 0.1818
  top changes character at strain +0.1111 %
Thermal energy at 300 K: 25.85 meV
  Boltzmann factors G7+ 0.815, G7- 0.415
D3 larger by 10 %: G9-G7+ = 4.454 meV
Conduction-band spin-orbit (6 meV assumed): shift 0.0129 meV
Basal anisotropy 0.02 %, 3.5 eV: coupling 0.70 meV
  top level shift 0.0646 meV, Jz=1/2 part 0.0108
  x weight 0.5901, y weight 0.4075
Masses (free-electron mass): electron 0.2, X/Y hole 2.0, Z hole 0.15; reduced 0.1818
Exciton binding (permittivity 9.5): 27.4 meV
Field 1.0 MV/cm: electro-optic energy 128.0 meV
  Z level shift 0.132 meV (Kane energy 14 eV, dipole length 0.213 nm)
Well 3 nm, no field: confinement X/Y 20.9, Z 278.5 meV
  G9-G7 top subband gap: no field 11.725, 1 MV/cm 11.806 meV
```
